Classical spin order of the half-filled triangular moiré Hubbard model

**Problem**

Carriers occupy a triangular moiré lattice, one per site. Each carries a spin-valley label σ = +1 (↑) or −1 (↓), called spin below. Hopping between neighbours has amplitude t and a phase φ of opposite sign for the two spins:

H_t = t Σ_i Σ_m Σ_σ [e^{iσφ} c†_{iσ} c_{jσ} + h.c.], j = i + a_m, a₁ + a₂ + a₃ = 0.

The vectors a₁, a₂, a₃ are 120° apart, so each bond is counted once. Repulsion acts on a site (U₀) and between nearest neighbours (V). Moving a carrier onto an occupied neighbour costs U = U₀ − V: the doubly occupied site costs U₀, and the empty site beside it saves V. Assume t ≪ U.

(a) Derive the leading spin model. (b) Treating the spins as vectors of fixed length S at zero temperature, find the state of lowest energy for 0 < φ < 2π/3, among all configurations. (c) Evaluate it for illustrative parameters with the period and hopping scale of twisted bilayer WSe₂, and find what could displace any change of order.

The parameters are: lattice constant 0.33 nm, twist 3.5°, t = 5 meV, dielectric constant ε = 10, and orbitals proportional to exp(−r²/2ℓ²) with ℓ = 1.3 nm. The moiré period is L = 0.33 nm/(2 sin 1.75°) = 5.40 nm. The orbital density has the Fourier transform exp(−q²ℓ²/4), and the Coulomb interaction in the plane has the transform 2πk/q, with k = e²/(4πε₀ε). Two such densities a distance R apart therefore repel with energy

K(R) = k ∫₀^∞ dq J₀(qR) exp(−q²ℓ²/2),

where J₀ is the Bessel function. This gives U₀ = K(0) = 138.8 meV, V = K(L) = 27.6 meV and, from the unrounded values, U = 111.3 meV.

**First estimate by scaling**

A virtual hop to a neighbour and back gains an energy of order t²/U = 25/111.3 = 0.22 meV per bond. With three bonds per site, the magnetic energy should be about 0.67 meV per site.

Exchanging an ↑ and a ↓ spin takes two hops, one by each spin in opposite directions. Their phases add, so the in-plane coupling carries the phase 2φ. Keeping just its real part gives a coupling proportional to cos 2φ. This is antiferromagnetic at small φ, which on a triangular lattice suggests spins 120° apart, and it becomes ferromagnetic when cos 2φ changes sign. The estimated switch is at φ = 45°. The imaginary part has been dropped without justification.

**Exact solution: the spin model**

On one bond, absorb the phase by defining c̃_{jσ} = e^{iσφ}c_{jσ}. The hopping becomes t Σ_σ(c†_{iσ}c̃_{jσ} + h.c.). Let D_i = c†_{i↑}c†_{i↓}|0⟩, and define D_j likewise with c̃. Anticommuting the operators gives

H_t c†_{i↑}c̃†_{j↓}|0⟩ = t(D_i + D_j),
H_t c†_{i↓}c̃†_{j↑}|0⟩ = −t(D_i + D_j).

The sum of these two states is a triplet, and its hopping amplitudes cancel. The other two triplets have parallel spins and cannot hop. The normalised difference is the singlet, which goes to √2 t(D_i + D_j), a vector of squared length 4t². Second-order perturbation theory thus lowers the singlet by 4t²/U and leaves the triplets alone. Since S_i·S̃_j equals −3/4 in the singlet and 1/4 in the triplets,

H_bond = J(S_i·S̃_j − 1/4), J = 4t²/U.

On the lattice, a second hop that restores single occupancy must use the same bond as the first, so the bond terms simply add.

To return to the original spins, use S̃_j^+ = c̃†_{j↑}c̃_{j↓} = e^{−2iφ}S_j^+; the z component is unchanged. Then

S_i·S̃_j = S_i^z S_j^z + ½(e^{−2iφ}S_i^− S_j^+ + h.c.).

Inserting S^± = S^x ± iS^y and dropping the constant gives

H_bond = J[S_i^z S_j^z + cos 2φ (S_i^x S_j^x + S_i^y S_j^y) + sin 2φ (S_i^x S_j^y − S_i^y S_j^x)].

The last term is a Dzyaloshinskii–Moriya coupling, which prefers one sense of rotation. For classical spins in the plane at angles θ, the bond energy is JS² cos(θ_j − θ_i − 2φ).

**Exact solution: the lowest energy**

Write s_i = S_i^x + iS_i^y and expand s_i and S_i^z in plane waves, s_i = N^{−1/2} Σ_k s_k e^{ik·r_i}. Different wavevectors decouple:

E = Σ_k [λ(k)|s_k|² + λ_z(k)|S_k^z|²],
λ(k) = J Σ_m cos(k·a_m − 2φ), λ_z(k) = J Σ_m cos(k·a_m).

The fixed spin length requires Σ_k(|s_k|² + |S_k^z|²) = NS². Hence E/N cannot lie below S² times the smallest value of λ or λ_z.

To minimise λ, set u_m = k·a_m − 2φ. Because the a_m sum to zero, u₁ + u₂ + u₃ = −6φ is fixed. Stationarity under this constraint requires sin u₁ = sin u₂ = sin u₃, so each angle is either u or π − u, modulo 2π. There are two cases.

- If one angle differs from the other two, the sum of cosines is 2 cos u − cos u = cos u, with u the repeated angle. This is at least −1.
- If all three agree, the k·a_m are equal modulo 2π. As they sum to zero, k·a_m = 2πn/3 with n = −1, 0 or 1, and λ = 3J cos(2φ − 2πn/3).

In the second case the three possible arguments are 120° apart on the circle, so one lies within 60° of π. The best value is therefore at most −3J/2, and it beats the first case. The axial function λ_z is λ at φ = 0, so its minimum is −3J/2. The in-plane minimum is strictly lower unless φ is a multiple of π/3.

The bound is reached by a planar state s_i = S exp(iQ·r_i + iθ₀), which has the correct length on every site. Apart from the common angle θ₀, it is the unique minimum away from multiples of π/3, because no other Fourier component has so low an energy. Selecting the argument nearest π gives

0 < φ < π/3: E₁₂₀/N = 3JS² cos(2φ + 2π/3),
π/3 < φ < 2π/3: E_FM/N = 3JS² cos 2φ.

The first state has n = −1: the spin turns by −120° along each a_m. The second has n = 0: all spins are parallel and lie in the plane. Increasing φ through π/3 thus replaces 120° order by in-plane ferromagnetism. Their difference is

(E_FM − E₁₂₀)/N = 3√3 JS² sin(2φ + π/3),

which is positive just below π/3 and negative just above. The energy is continuous there, while its slope with respect to φ jumps by −6√3 JS² = −10.39 JS².

Two limits help to read this. At φ = 0 the model is the Heisenberg antiferromagnet, and both senses of 120° rotation are degenerate. At φ = π/2 the in-plane coupling is −J and the Dzyaloshinskii–Moriya term vanishes; the ferromagnet then satisfies every bond, with E/N = −3JS².

As an independent test, 36 three-component spins were relaxed from 12 random starts at each of four phases. The lowest energies were −2.5981 JS² per site at 15° and 105°, and −2.8191 JS² at 40° and 80°, as the formulas give. The order was 120° at the two smaller phases and ferromagnetic at the two larger ones.

**The switching point itself**

Label the three sublattices by an integer c_j that rises by one along each a_m, modulo 3. At φ = π/3, define rotated spins by S_j^+ = e^{2πic_j/3}R_j^+. The factor e^{2πi/3} gained on each bond cancels e^{−2iφ}, leaving the isotropic coupling J R_i·R_j. The choice R_j^+ = S e^{−2πic_j/3} is the original ferromagnet; R_j^+ = S e^{2πic_j/3} is the original 120° state. Turning the plane of the R spins by 180° about the x axis connects them at constant energy. The classical orders therefore cross with a jump in slope but without a barrier.

A symmetry also constrains the quantum model. Spatial inversion reverses every a_m and changes φ to −φ. Substituting S_j^+ = e^{−4πic_j/3}S′_j^+ then changes the bond factor from e^{2iφ} to e^{−i(4π/3 − 2φ)}. Together they map φ to 2π/3 − φ and exchange the two orders. If the quantum model has a single direct switch between them, it must lie at π/3.

Diagonalising a periodic 12-site cluster with spin 1/2 gives −0.903J per site at both 40° and 80°, against the classical −0.705J. To measure the order, define M_n = Σ_j e^{2πinc_j/3}S_j^−, with n = −1 for 120° order and n = 0 for in-plane ferromagnetism. At 40°, ⟨M_n†M_n⟩/12² is 0.272 for 120° order and 0.013 for ferromagnetism; these values are interchanged at 80°. Part of this lowering comes from the small cluster: linear spin-wave theory on an infinite lattice gives about −0.852J. Quantum fluctuations thus change the energy appreciably but respect the symmetry. A cluster of this size does not prove long-range order.

**Numbers for the example**

The exchange is J = 4 × 25/111.3 = 0.899 meV, or 10.4 K. With S = 1/2, JS² = 0.2247 meV. At φ = 40°,

E₁₂₀/N = 3 × 0.2247 × cos 200° = −0.633 meV,
E_FM/N = 3 × 0.2247 × cos 80° = 0.117 meV.

At 80° the two values are exchanged. A ferromagnet pointing along z would have +0.674 meV per site, so the parallel spins do lie in the plane. At 60° both orders have −0.337 meV.

**What can move the switch**

One omission is direct exchange, treated here on its own. The product of two neighbouring Gaussian orbitals is exp(−L²/4ℓ²) times the density of one orbital centred midway. The exchange integral is therefore X = U₀ exp(−L²/2ℓ²). It lowers triplets by X and raises the singlet by X, which amounts to −J_F S_i·S_j with J_F = 2X, up to a constant. Here J_F = 0.049 meV.

The in-plane coupling becomes Je^{−2iφ} − J_F = Ae^{−iα}, and the minimisation holds with J and 2φ replaced by A and α. For J_F < J the axial coupling J − J_F does not exceed A, so a planar state still wins or ties. The switch is at α = 2π/3. Requiring that Je^{2iφ} − J_F have this argument gives

J sin(2φ − 2π/3) + (√3/2)J_F = 0,
φ_c = π/3 − ½ arcsin(√3 J_F/2J).

For J_F/J = 0.055, φ_c = 58.6°. Widening the orbitals to 1.5 nm, with t, ε and the twist held fixed, raises the ratio to 0.338 and moves the switch to 51.5°. These are order-of-magnitude estimates: the orbitals are real and not orthogonalised, whereas a phase in the exchange integral would alter the shift.

Density-assisted hopping can matter even more. The charge of the carrier already on a site changes the amplitude for another to hop there. For ℓ = 1.3 nm the Coulomb integral responsible is 0.8 meV, or −0.3 meV once the two orbitals are made orthogonal, against t = 5 meV. Added to te^{iφ} as a real number, it changes the phase of the hopping and moves the switch by roughly 3° to 8°, up or down according to its sign relative to t. The value 58.6° therefore shows the effect of direct exchange alone and is not a prediction for the material.

Two other corrections change the energies only slightly for these parameters. On a Hubbard triangle at φ = 40°, the spin model misses the exact low levels by about 1.5% of J. Larger clusters also contain longer exchange loops: on a seven-site hexagon at the same phase the error reaches 13% of J for the whole cluster with the single cost U (14% when U₀ and V are kept separately), or about 2% of J per site. A second-neighbour hopping of 1 meV, taken as real and with the same cost U, gives J₂/J = (1/5)² = 0.04. Second neighbours are parallel in both orders, so both energies rise by 3J₂S² = 0.027 meV per site and their crossing stays put. At 1.5 K, k_BT = 0.129 meV equals the splitting per site 3.2° from the switch. This compares energies; it does not give an ordering temperature.

In twisted bilayer WSe₂ a perpendicular electric field tunes the phase, and a hopping of a few meV is a reasonable rough scale at this twist. The carrier density is 3.96 × 10¹² cm⁻². The values of t and ℓ were chosen separately, not taken from one band calculation, and nearby gates would change the repulsion and hence J. Real orbitals at this twist are also wider than assumed. Continuum-model bands with moiré potentials of 4 to 9 meV and interlayer tunnelling near 20 meV give a root-mean-square radius of at least about 2 nm, against 1.3 nm for the Gaussian. At fixed t, the example therefore overestimates U and underestimates J and the overlap corrections, and t ≪ U is less secure. The same kind of bands, however, give nearest-neighbour hoppings of about 2 to 4 meV, below the 5 meV used here. Because J varies as t², its net error can have either sign. For some parameter sets the top band is topological at low field, and then no model with one localised orbital per site describes it. Even within the Gaussian form, the two widths above show that the assumed width can move the predicted switch by several degrees. In such continuum bands the field does not carry the phase far past 60°, so phases like 80° illustrate the model rather than the material. When the field pushes all carriers into one layer, the hopping becomes real apart from a shift of momentum, and φ tends to a multiple of π/3; the switch may therefore be approached without being crossed. With a 4.4 meV moiré potential the phase rises from 0 to about 42°, 57.5° and 59.6° for energy offsets of 40, 120 and 250 meV between the layers. With 9 meV it levels off at about 60.1° to 60.2° for the two larger offsets. The few-degree shifts found above do not settle whether the ferromagnet then appears, because they assume real exchange and real assisted hopping. With all carriers in one layer, these terms carry phases from the same momentum shift as t. Rotating the spins from site to site removes all these phases together, which leaves an isotropic spin model: the shifts vanish and the switch stays at 60°. Near this limit the outcome depends on small departures from it, which require a calculation that keeps the phases of all the terms.

**Comparison of the two answers**

The scaling estimate of the energy, 0.67 meV per site, is 6% above the magnitude 0.633 meV found at 40° and 80°. This closeness is an accident of those phases: at 60° the magnitude is 0.337 meV, half the estimate. The comparison also leaves out the constant −J/4 per bond. The estimated switching phase of 45° is 25% below the classical result of 60°. Among in-plane orders, the dropped imaginary part accounts for the difference. At 45° the symmetric in-plane coupling vanishes and the ferromagnet has zero energy, but the Dzyaloshinskii–Moriya term still gives the 120° state 3JS² cos 210° = −2.60 JS² per site. The phase must grow by a further 15° before the ferromagnet catches up. The numerical output below lists the energies at further phases.

Values computed for the example and the checks

```
Input lattice constant: 0.33 nm; twist: 3.5 deg
Input hopping t: 5.0 meV; second-neighbour t2: 1.0 meV
Input dielectric constant: 10; orbital length: 1.3 nm
Moire period: 5.40 nm
Carrier density at one per site: 3.96e+12 cm^-2
On-site repulsion: 138.8 meV; neighbour repulsion: 27.6 meV
Net cost U: 111.3 meV; t/U: 0.0449
Exchange J: 0.899 meV = 10.4 K
Switching phase from wavevector scan: 60.0000 deg
Slope jump at switch: -10.392 J S^2 per rad and site
phi 20 deg: E_120 -0.633 meV/site, E_FM 0.516 meV/site
phi 40 deg: E_120 -0.633 meV/site, E_FM 0.117 meV/site
phi 60 deg: E_120 -0.337 meV/site, E_FM -0.337 meV/site
phi 80 deg: E_120 0.117 meV/site, E_FM -0.633 meV/site
phi 100 deg: E_120 0.516 meV/site, E_FM -0.633 meV/site
Ferromagnet along z, phi 80 deg: 0.674 meV/site
Relaxed spins, phi 15 deg: E -2.5981 J S^2/site, m_120 1.000, m_FM 0.000
Relaxed spins, phi 40 deg: E -2.8191 J S^2/site, m_120 1.000, m_FM 0.000
Relaxed spins, phi 80 deg: E -2.8191 J S^2/site, m_120 0.000, m_FM 1.000
Relaxed spins, phi 105 deg: E -2.5981 J S^2/site, m_120 0.000, m_FM 1.000
Hubbard triangle, phi 40 deg: spin-level error 1.51 % of J
Error ratio when t/U is halved: 3.98
Second-neighbour J2/J: 0.040; common energy shift: 0.027 meV/site
Quantum 12 sites, phi 40 deg: E -0.9029 J/site, 120 weight 0.2719, FM weight 0.0127
Quantum 12 sites, phi 80 deg: E -0.9029 J/site, 120 weight 0.0127, FM weight 0.2719
Classical energy at phi 40 deg: -0.7048 J/site
Temperature: 1.5 K; kT: 0.129 meV; kT/J: 0.144
Phase offset where splitting per site equals kT: 3.18 deg
Direct exchange JF, orbital 1.3 nm: 0.049 meV; JF/J: 0.055
Switch with this JF: 58.64 deg
Orbital 1.5 nm: J 1.083 meV, JF 0.366 meV, JF/J 0.338
Switch with orbital 1.5 nm: 51.48 deg
```
